\section*{Stress tensor in the plane-wave projector augmented-wave method}

In the projector augmented-wave (PAW) method the stress is the strain derivative of the energy at fixed plane-wave coefficients, together with a term that keeps the states normalised while the overlap operator changes. It splits into six terms of the smooth densities and the ions, one term of the compensation charges and one of the projectors. The one-centre energies add no term of their own; they enter through the coefficients $D_{ij}$ of the Hamiltonian.

\subsection*{Premises and conventions}

Hartree atomic units are used. The crystal is periodic, neutral and not spin-polarised, with cell volume $\Omega$ and ions of charge $Z_I$ at $\mathbf R_I$. A symmetric strain $e$ takes every lattice vector and ionic position from $\mathbf r$ to $(1+e)\mathbf r$. The symmetric stress $\sigma$ and the pressure $P$ are defined by the first-order change of the energy per cell,
\begin{equation}
\delta E=\Omega\sum_{ab}\sigma_{ab}e_{ab},\qquad P=-\tfrac13\operatorname{tr}\sigma ,
\end{equation}
so that tension is positive. Likewise $\partial/\partial e_{ab}$ denotes the symmetric coefficient of $e_{ab}$ in a first-order change.

An atom-centred function has the transform $F(\mathbf K)=\int F(\mathbf x)e^{-i\mathbf K\cdot\mathbf x}d^3x$, and its position gives the phase $s_I(\mathbf K)=e^{-i\mathbf K\cdot\mathbf R_I}$. Periodic densities and real potentials are expanded in reciprocal lattice vectors $\mathbf G$ as
\begin{equation}
n=\frac1\Omega\sum_{\mathbf G}N(\mathbf G)e^{i\mathbf G\cdot\mathbf r},\qquad
v=\sum_{\mathbf G}v(\mathbf G)e^{i\mathbf G\cdot\mathbf r},\qquad
\int_\Omega v\,n\,d^3r=\sum_{\mathbf G}v^*N .
\label{eq:fourier}
\end{equation}

\paragraph{1. Fixed basis.} The smooth states are
\begin{equation}
\tilde\psi_n=\Omega^{-1/2}\sum_{\mathbf G}c_n(\mathbf G)e^{i\mathbf K\cdot\mathbf r},\qquad \mathbf K=\mathbf k+\mathbf G .
\end{equation}
The label $n$ covers band and wave vector $\mathbf k$. The occupations $f_n$ include spin and the weight of $\mathbf k$, and are fixed. Under strain the fractional coordinates of $\mathbf k$ and the Miller indices of the finite basis stay the same. Densities and potentials are expanded on a fixed finite set $\mathcal G$ of Miller indices, which is symmetric under inversion and contains all differences of basis vectors.

\paragraph{2. Rigid atomic data.} The projectors $\tilde p_i$, the compensation functions $\hat Q_{ij}=\hat Q_{ji}^*$, the pseudo-core densities and the local potentials move with their atoms and are not deformed. Their transforms are $p_i(\mathbf K)$, $Q_{ij}(\mathbf G)$, $C_I(G)$ and $v_I(G)$, the last two spherical. The symbol $v_I(0)$ stands for the finite limit of $v_I(G)+4\pi Z_I/G^2$; apart from this point the transforms are differentiable, and a prime means $d/dG$. Channels $i,j$ in a pair belong to one atom, with position $\mathbf R_i$ and phase $s_i$.

The projections, the occupancies and the transforms of the smooth valence density $n$ and the pseudo-core density $n_c$ are
\begin{align}
\beta_{ni}&=\langle\tilde p_i|\tilde\psi_n\rangle=\Omega^{-1/2}\sum_{\mathbf G}c_n(\mathbf G)\,[s_i(\mathbf K)p_i(\mathbf K)]^*,\qquad
\rho_{ij}=\sum_nf_n\beta_{ni}^*\beta_{nj},\label{eq:beta}\\
N&=\tilde N+\sum_{ij}\rho_{ij}s_iQ_{ij},\qquad
\tilde N(\mathbf G)=\sum_nf_n\sum_{\mathbf G'}c_n^*(\mathbf G')c_n(\mathbf G'+\mathbf G),\qquad
N_c=\sum_Is_IC_I .\label{eq:dens}
\end{align}
Thus $n$ includes the compensation charge.

\paragraph{3. Energy.} The energy is $E=T+E_H+E_{\rm loc}+E_{xc}+E_{\rm Ew}+E_1$, with
\begin{align}
T&=\tfrac12\sum_nf_n\sum_{\mathbf G}K^2|c_n|^2,&
E_H&=\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{|N|^2}{G^2},\\
E_{\rm loc}&=\frac1\Omega\sum_{\mathbf G}N^*\sum_Is_Iv_I,&
E_{xc}&=\int_\Omega g(n_t,|\nabla n_t|)\,d^3r .
\end{align}
Here $n_t=n+n_c$ and $g$ is differentiable. With $\mathbf h=\partial g/\partial\nabla n_t$, the exchange-correlation potential is $v_{xc}=\partial g/\partial n_t-\nabla\cdot\mathbf h$. If $g$ has no gradient dependence, all cell integrals containing $g$ or $v_{xc}$ may be replaced by sums over a uniform grid of fixed fractional coordinates.

The energy of the ions in a neutralising background is Ewald's sum,
\begin{equation}
E_{\rm Ew}=\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}|Z(\mathbf G)|^2\frac{e^{-G^2/4\eta^2}}{G^2}
+\frac12{\sum_{IJ\mathbf T}}'Z_IZ_J\frac{\operatorname{erfc}\eta d}{d}
-\frac{\eta}{\sqrt\pi}\sum_IZ_I^2-\frac{\pi Z(0)^2}{2\eta^2\Omega},
\label{eq:ewald}
\end{equation}
which by Ewald's identity does not depend on $\eta>0$. Here $Z(\mathbf G)=\sum_IZ_Is_I$ and $\mathbf d=\mathbf R_I-\mathbf R_J+\mathbf T$. The vectors $\mathbf G$ and $\mathbf T$ run over the whole reciprocal and direct lattices, and the prime on the sum omits $d=0$.

The term $E_1$ is the all-electron minus the pseudo one-centre energy, summed over atoms. Each part is an integral over a sphere of fixed radius, built from rigid partial waves, frozen cores, compensation functions and the $\rho_{ij}$. It contains neither lattice vectors nor positions, so $E_1=E_1(\rho)$; this function is taken to be differentiable.

\paragraph{4. Self-consistency.} Define
\begin{align}
v_{\rm eff}(\mathbf G)&=\frac{4\pi N}{\Omega G^2}(1-\delta_{\mathbf G,0})+\frac1\Omega\sum_Is_Iv_I+v_{xc}(\mathbf G),\\
D_{ij}&=\frac{\partial E_1}{\partial\rho_{ij}}+\sum_{\mathbf G}v_{\rm eff}^*\,s_iQ_{ij},\qquad q_{ij}=Q_{ij}(0),\label{eq:D}\\
H&=-\tfrac12\nabla^2+v_{\rm eff}+\sum_{ij}|\tilde p_i\rangle D_{ij}\langle\tilde p_j|,\qquad
S=1+\sum_{ij}|\tilde p_i\rangle q_{ij}\langle\tilde p_j| .
\end{align}
The self-consistent energy at strain $e$ is given by $S$-orthonormal coefficient vectors $c_n(e)$ that are differentiable in $e$. At $e=0$ they satisfy $Hc_n=\epsilon_nSc_n$ within the basis.

\subsection*{Statement}

\paragraph{(a) Stress.} Let
\begin{equation}
\mathcal D_{ab}F(\mathbf K)=-\tfrac12\Big(K_a\frac{\partial}{\partial K_b}+K_b\frac{\partial}{\partial K_a}\Big)F(\mathbf K).
\end{equation}
Under premises 1 to 4,
\begin{equation}
\sigma=\sigma^{\rm kin}+\sigma^{H}+\sigma^{\rm loc}+\sigma^{xc}+\sigma^{\rm core}+\sigma^{\rm Ew}+\sigma^{\rm comp}+\sigma^{\rm proj}.
\label{eq:total}
\end{equation}
The terms of the smooth densities and the ions are
\begin{align}
\Omega\sigma^{\rm kin}_{ab}&=-\sum_nf_n\sum_{\mathbf G}K_aK_b|c_n|^2,\label{eq:kin}\\
\Omega\sigma^{H}_{ab}&=\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{|N|^2}{G^2}\Big(\frac{2G_aG_b}{G^2}-\delta_{ab}\Big),\label{eq:H}\\
\Omega\sigma^{\rm loc}_{ab}&=-\delta_{ab}E_{\rm loc}-\frac1\Omega\sum_{\mathbf G\ne0}N^*\sum_Is_Iv_I'\,\frac{G_aG_b}{G},\label{eq:loc}\\
\Omega\sigma^{xc}_{ab}&=\delta_{ab}\Big(E_{xc}-\int_\Omega v_{xc}n_t\,d^3r\Big)-\int_\Omega h_a\,\partial_bn_t\,d^3r,\label{eq:xc}\\
\Omega\sigma^{\rm core}_{ab}&=-\sum_{\mathbf G\ne0}v_{xc}^*\sum_Is_IC_I'\,\frac{G_aG_b}{G},\label{eq:core}\\
\Omega\sigma^{\rm Ew}_{ab}&=\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}|Z(\mathbf G)|^2\frac{e^{-G^2/4\eta^2}}{G^2}\Big[\frac{2G_aG_b}{G^2}\Big(1+\frac{G^2}{4\eta^2}\Big)-\delta_{ab}\Big]\nonumber\\
&\quad-\frac12{\sum_{IJ\mathbf T}}'Z_IZ_J\Big(\frac{\operatorname{erfc}\eta d}{d}+\frac{2\eta}{\sqrt\pi}e^{-\eta^2d^2}\Big)\frac{d_ad_b}{d^2}+\delta_{ab}\frac{\pi Z(0)^2}{2\eta^2\Omega}.\label{eq:Ew}
\end{align}
The compensation and projector terms are
\begin{align}
\Omega\sigma^{\rm comp}_{ab}&=\sum_{ij}\rho_{ij}\sum_{\mathbf G}v_{\rm eff}^*\,s_i\,\mathcal D_{ab}Q_{ij},\label{eq:comp}\\
\Omega\sigma^{\rm proj}_{ab}&=\sum_nf_n\sum_{ij}(D_{ij}-\epsilon_nq_{ij})\,\frac{\partial(\beta_{ni}^*\beta_{nj})}{\partial e_{ab}},\label{eq:proj}
\end{align}
where the projections are differentiated at fixed coefficients:
\begin{equation}
\frac{\partial\beta_{ni}}{\partial e_{ab}}=-\tfrac12\delta_{ab}\,\beta_{ni}+\Omega^{-1/2}\sum_{\mathbf G}c_n(\mathbf G)\,[s_i\,\mathcal D_{ab}p_i(\mathbf K)]^* .
\label{eq:dbeta}
\end{equation}

\paragraph{(b) Real-space form.} With the integral taken over all space,
\begin{equation}
\Omega\sigma^{\rm comp}_{ab}=\sum_{ij}\rho_{ij}\int v_{\rm eff}(\mathbf R_i+\mathbf x)\Big[\delta_{ab}+\tfrac12(x_a\partial_b+x_b\partial_a)\Big]\hat Q_{ij}(\mathbf x)\,d^3x .
\label{eq:real}
\end{equation}

\paragraph{(c) Zero of the potential.} The stress is unchanged if a constant is added to $v_{\rm eff}$ in $H$, $D_{ij}$ and Eq.~\eqref{eq:comp}.

\paragraph{(d) Pressure.} Let a dot denote $\partial/\partial\lambda$ at $\lambda=1$ and fixed coefficients, for the dilation $1+e=\lambda1$. In the order of Eq.~\eqref{eq:total},
\begin{align}
3\Omega P={}&2T+E_H+\Big[3E_{\rm loc}+\frac1\Omega\sum_{\mathbf G\ne0}N^*\sum_Is_IGv_I'\Big]
+\Big[\int_\Omega(3v_{xc}n_t+\mathbf h\cdot\nabla n_t)\,d^3r-3E_{xc}\Big]\nonumber\\
&+\sum_{\mathbf G}v_{xc}^*\sum_Is_IGC_I'+E_{\rm Ew}
+\sum_{ij}\rho_{ij}\sum_{\mathbf G}v_{\rm eff}^*\,s_i\,\mathbf G\cdot\nabla_{\mathbf G}Q_{ij}\nonumber\\
&-\sum_nf_n\sum_{ij}(D_{ij}-\epsilon_nq_{ij})(\dot\beta_{ni}^*\beta_{nj}+\beta_{ni}^*\dot\beta_{nj}),\label{eq:P}\\
\dot\beta_{ni}={}&-\tfrac32\beta_{ni}-\Omega^{-1/2}\sum_{\mathbf G}c_n(\mathbf G)\,[s_i\,\mathbf K\cdot\nabla_{\mathbf K}p_i]^* .\label{eq:bdot}
\end{align}

\subsection*{Proof}

\paragraph{Step 1: geometry.} The volume becomes $\Omega\det(1+e)$. The products of $\mathbf K$ with the lattice vectors are fixed by premise 1, so $\mathbf K$ becomes $(1+e)^{-1}\mathbf K$. To first order $\delta\Omega=\Omega\operatorname{tr}e$, $\delta\mathbf K=-e\mathbf K$ and $\delta\mathbf d=e\mathbf d$. Hence
\begin{equation}
\frac{\partial\Omega}{\partial e_{ab}}=\Omega\delta_{ab},\qquad
\frac{\partial K}{\partial e_{ab}}=-\frac{K_aK_b}{K},\qquad
\frac{\partial d}{\partial e_{ab}}=\frac{d_ad_b}{d},\qquad
\frac{\partial F(\mathbf K)}{\partial e_{ab}}=\mathcal D_{ab}F ,
\label{eq:geom}
\end{equation}
where $F$ is any rigid transform. The products $\mathbf K\cdot\mathbf R_I$, and with them the phases $s_I$, do not change. At fixed coefficients $\tilde N$ does not change either. In Eq.~\eqref{eq:beta} the strain therefore acts through the factor $\Omega^{-1/2}$ and the argument of $p_i$, which gives Eq.~\eqref{eq:dbeta}.

\paragraph{Step 2: response to the densities.} Keep the cell fixed and vary $N$ and $N_c$. Since $N(-\mathbf G)=N^*(\mathbf G)$, the Hartree energy changes by $(4\pi/\Omega)\sum_{\mathbf G\neq0}N^*\delta N/G^2$. The local energy is linear in $N$. An integration by parts, whose surface term vanishes by periodicity, gives $\delta E_{xc}=\int_\Omega v_{xc}\,\delta n_t\,d^3r$. With Eq.~\eqref{eq:fourier} the three changes add up to
\begin{equation}
\delta(E_H+E_{\rm loc}+E_{xc})=\sum_{\mathbf G}\big(v_{\rm eff}^*\,\delta N+v_{xc}^*\,\delta N_c\big).
\label{eq:resp}
\end{equation}
By Eq.~\eqref{eq:dens}, a change of $\rho_{ij}$ changes $N$ by $s_iQ_{ij}\,\delta\rho_{ij}$, and it also changes $E_1$. Comparison with Eq.~\eqref{eq:D} shows that
\begin{equation}
\frac{\partial E}{\partial\rho_{ij}}=D_{ij}\qquad\text{at fixed }T,\ \tilde N\text{ and cell}.
\label{eq:dEdrho}
\end{equation}
A change of the coefficients acts through $T$, $\tilde N$ and $\rho_{ij}$. Each is a quadratic form in the $c_n$, and they produce the three parts of $H$ in turn:
\begin{equation}
\delta E=\delta T+\sum_{\mathbf G}v_{\rm eff}^*\,\delta\tilde N+\sum_{ij}D_{ij}\,\delta\rho_{ij}
=2\sum_nf_n\operatorname{Re}\big(\delta c_n^\dagger Hc_n\big).
\label{eq:grad}
\end{equation}

\paragraph{Step 3: removal of the coefficient derivatives.} By the chain rule, Eq.~\eqref{eq:grad} and the eigenvalue equation of premise 4,
\begin{equation}
\Omega\sigma_{ab}=\frac{\partial E}{\partial e_{ab}}\bigg|_c+2\sum_nf_n\epsilon_n\operatorname{Re}\Big(\frac{\partial c_n^\dagger}{\partial e_{ab}}Sc_n\Big).
\end{equation}
At every strain the states are normalised:
\begin{equation}
c_n^\dagger Sc_n=\sum_{\mathbf G}|c_n|^2+\sum_{ij}q_{ij}\beta_{ni}^*\beta_{nj}=1 .
\label{eq:norm}
\end{equation}
The $q_{ij}$ are constants by premise 2. Differentiating Eq.~\eqref{eq:norm} therefore gives
\begin{equation}
2\operatorname{Re}\Big(\frac{\partial c_n^\dagger}{\partial e_{ab}}Sc_n\Big)=-\sum_{ij}q_{ij}\frac{\partial(\beta_{ni}^*\beta_{nj})}{\partial e_{ab}}\bigg|_c ,
\end{equation}
and the derivatives of the coefficients drop out:
\begin{equation}
\Omega\sigma_{ab}=\frac{\partial E}{\partial e_{ab}}\bigg|_c-\sum_nf_n\epsilon_n\sum_{ij}q_{ij}\frac{\partial(\beta_{ni}^*\beta_{nj})}{\partial e_{ab}}\bigg|_c .
\label{eq:HF}
\end{equation}
At fixed coefficients the strain reaches $E$ by three routes, whose first-order effects add. The first is the explicit geometry at fixed $N$, $N_c$ and $\rho_{ij}$. The second is the change of $C_I$ and $Q_{ij}$ inside $N_c$ and $N$. The third is the change of $\rho_{ij}$.

\paragraph{Step 4: explicit geometry.} In $T$, the derivative of $K^2/2$ is $-K_aK_b$, which gives Eq.~\eqref{eq:kin}. Each term of $E_H$ is proportional to $1/(\Omega G^2)$, whose logarithmic derivative is $2G_aG_b/G^2-\delta_{ab}$; this gives Eq.~\eqref{eq:H}. In $E_{\rm loc}$ the prefactor $1/\Omega$ yields $-\delta_{ab}E_{\rm loc}$, including the term $\mathbf G=0$. For $\mathbf G\neq0$ the argument of $v_I$ yields $-v_I'G_aG_b/G$. Together they give Eq.~\eqref{eq:loc}.

In $E_{xc}$, follow a point of fixed fractional coordinates. At fixed $N$ and $N_c$ the density there is proportional to $1/\Omega$, and the gradient operator transforms like $\mathbf K$:
\begin{equation}
\delta n_t=-n_t\operatorname{tr}e,\qquad \delta\nabla n_t=-(\operatorname{tr}e)\nabla n_t-e\nabla n_t .
\end{equation}
The volume element gains the factor $1+\operatorname{tr}e$, so
\begin{equation}
\delta E_{xc}=\operatorname{tr}e\int_\Omega\Big(g-n_t\frac{\partial g}{\partial n_t}-\mathbf h\cdot\nabla n_t\Big)d^3r-\sum_{ab}e_{ab}\int_\Omega h_a\,\partial_bn_t\,d^3r .
\end{equation}
Integration by parts turns the second and third terms in the bracket into $-v_{xc}n_t$, which gives Eq.~\eqref{eq:xc}. That tensor is symmetric because $\mathbf h$ is parallel to $\nabla n_t$. For $\mathbf h=0$ no integration by parts is needed here or in Step 2, so both steps hold for a grid sum as well.

In Eq.~\eqref{eq:ewald} keep $\eta$ fixed. The reciprocal terms differ in form from the Hartree terms by the Gaussian, whose logarithmic derivative is $G_aG_b/2\eta^2$. In the direct terms,
\begin{equation}
d\,\frac{\partial}{\partial d}\frac{\operatorname{erfc}\eta d}{d}=-\frac{\operatorname{erfc}\eta d}{d}-\frac{2\eta}{\sqrt\pi}e^{-\eta^2d^2}
\end{equation}
is multiplied by $d_ad_b/d^2$ according to Eq.~\eqref{eq:geom}. The third term is constant and the fourth is proportional to $1/\Omega$. This gives Eq.~\eqref{eq:Ew}. The energy $E_1(\rho)$ contains no geometry and contributes nothing by this route.

\paragraph{Step 5: core and compensation charges.} At fixed coefficients and fixed $\rho_{ij}$, Eqs.~\eqref{eq:dens} and \eqref{eq:geom} give
\begin{equation}
\frac{\partial N_c}{\partial e_{ab}}=-\sum_Is_IC_I'\,\frac{G_aG_b}{G},\qquad
\frac{\partial N}{\partial e_{ab}}=\sum_{ij}\rho_{ij}s_i\,\mathcal D_{ab}Q_{ij},
\end{equation}
and both vanish at $\mathbf G=0$. Inserted into Eq.~\eqref{eq:resp}, they give Eqs.~\eqref{eq:core} and \eqref{eq:comp}.

\paragraph{Step 6: occupancies.} By Eqs.~\eqref{eq:dEdrho} and \eqref{eq:beta}, the third route contributes
\begin{equation}
\sum_{ij}D_{ij}\frac{\partial\rho_{ij}}{\partial e_{ab}}\bigg|_c=\sum_nf_n\sum_{ij}D_{ij}\frac{\partial(\beta_{ni}^*\beta_{nj})}{\partial e_{ab}}\bigg|_c .
\end{equation}
This contains the whole change of $E_1$ at fixed coefficients. Adding the last term of Eq.~\eqref{eq:HF} gives Eq.~\eqref{eq:proj} and completes the proof of (a).

\paragraph{Step 7: parts (b) to (d).} Under the Fourier transform, multiplication by $x_b$ becomes $i\,\partial/\partial G_b$, and $\partial_a$ becomes $iG_a$. So $\partial_a(x_b\hat Q_{ij})=\delta_{ab}\hat Q_{ij}+x_b\partial_a\hat Q_{ij}$ has the transform $-G_a\,\partial Q_{ij}/\partial G_b$. Symmetrising in $a,b$ and summing the Fourier series of $v_{\rm eff}$ turns Eq.~\eqref{eq:comp} into Eq.~\eqref{eq:real}. Its $\delta_{ab}$ term offsets the dilution by $1/\Omega$ that Step 4 applied to all of $n$, the rigid compensation charge included.

A constant $w$ added to $v_{\rm eff}$ changes $D_{ij}$ by $wq_{ij}$, hence $H$ by $wS$ and each $\epsilon_n$ by $w$. The states and the differences $D_{ij}-\epsilon_nq_{ij}$ stay the same. Equation~\eqref{eq:comp} has no term at $\mathbf G=0$, where $\mathcal D_{ab}Q_{ij}$ vanishes. This proves (c).

For (d), take the trace of each term, using $\sum_a\mathcal D_{aa}=-\mathbf K\cdot\nabla_{\mathbf K}$. For the ions, Eq.~\eqref{eq:ewald} shows term by term that the dilated cell with parameter $\eta$ has $1/\lambda$ times the energy of the original cell with parameter $\lambda\eta$. The sum does not depend on this parameter, so $E_{\rm Ew}\propto1/\lambda$ and $\Omega\operatorname{tr}\sigma^{\rm Ew}=-E_{\rm Ew}$. Equations~\eqref{eq:P} and \eqref{eq:bdot} follow.

\subsection*{Illustration: hydrostatic pressure in a model of MgO}

All parameters below are assumed, and the results belong to the model, not to the real crystal. The cell is that of rock salt, with cubic edge $L=8$ bohr and $\Omega=L^3/4$. Oxygen, with $Z_{\rm O}=6$, is at the origin, and magnesium, with $Z_{\rm Mg}=2$, is at $(L/2,0,0)$. With $\gamma_I(G)=e^{-G^2r_I^2/2}$, $r_{\rm O}=0.8$ bohr and $r_{\rm Mg}=1.5$ bohr, the local potentials are
\begin{equation}
v_I(G)=-\frac{4\pi Z_I}{G^2}\gamma_I(G),\qquad v_I(0)=2\pi Z_Ir_I^2 .
\end{equation}
Oxygen also carries one $s$ and three $p$ projectors, compensation functions and a pseudo-core:
\begin{equation}
p_s=(4\pi r_{\rm O}^2)^{3/4}\gamma_{\rm O},\qquad p_a=-i\sqrt2\,r_{\rm O}K_a\,p_s,\qquad
Q_{ij}=q\,\delta_{ij}\gamma_{\rm O},\qquad C_{\rm O}=z_c\gamma_{\rm O},
\end{equation}
with $q=0.3$ and $z_c=0.5$. The one-centre energy is $E_1=D_0\rho+U\rho^2/2$, where $\rho=\sum_i\rho_{ii}$, $D_0=-1$ hartree and $U=0.1$ hartree. Then $D_{ij}=D\,\delta_{ij}$. For $g$ take local exchange, $g=-\tfrac34(3/\pi)^{1/3}n_t^{4/3}$, summed over the midpoints of an $8\times8\times8$ division of the cube.

The basis has $\mathbf k=0$ and nine plane waves: $\mathbf G=0$ and $\kappa(\pm1,\pm1,\pm1)$, with $\kappa=2\pi/L$. The set $\mathcal G$ consists of the shells (000), (111), (200), (220) and (222). Four states hold two electrons each. With $\xi_a=\kappa r_a$, cubic symmetry gives them the form
\begin{align}
\tilde\psi_s&=A_s\Omega^{-1/2}\big(\cos\theta+\sqrt8\sin\theta\,\cos\xi_1\cos\xi_2\cos\xi_3\big),\\
\tilde\psi_p&=A_p\Omega^{-1/2}\sqrt8\,\sin\xi_1\cos\xi_2\cos\xi_3\quad\text{and its two cyclic permutations}.
\end{align}
Each state projects on the one projector of its own symmetry. Put $G_1^2=3\kappa^2$, $\gamma_1=\gamma_{\rm O}(G_1)$ and $u_0=(4\pi r_{\rm O}^2)^{3/4}\Omega^{-1/2}$. Equations~\eqref{eq:beta} and \eqref{eq:norm} give $\beta=Au$ and $A^{-2}=1+qu^2$ for each state, with
\begin{equation}
u_s=u_0(\cos\theta+\sqrt8\,\gamma_1\sin\theta),\qquad u_p=4u_0\kappa r_{\rm O}\gamma_1 ,
\end{equation}
and Eq.~\eqref{eq:bdot} gives
\begin{equation}
\dot\beta_s=-\tfrac32\beta_s+\sqrt8\,A_su_0\gamma_1G_1^2r_{\rm O}^2\sin\theta,\qquad
\dot\beta_p=\big(G_1^2r_{\rm O}^2-\tfrac52\big)\beta_p .
\end{equation}

Minimising $E$ over the remaining variable gives $\theta=0.6187$ rad, $\rho=2.785$ and $D=-0.9616$ hartree. The eigenvalues are $\epsilon_s=-0.5215$ hartree and $\epsilon_p=0.5219$ hartree, and the occupied states are the lowest four of the nine. By cubic symmetry $\sigma_{ab}=-P\delta_{ab}$. The terms of Eq.~\eqref{eq:P} contribute as follows.

\begin{center}
\begin{tabular}{lr}
\hline
Term & Pressure (GPa)\\
\hline
kinetic & $853.4$\\
Hartree & $41.6$\\
local & $792.7$\\
exchange & $-214.7$\\
core & $6.0$\\
Ewald & $-1003.4$\\
compensation & $77.1$\\
projector & $-520.7$\\
\hline
total & $31.9$\\
\hline
\end{tabular}
\end{center}

The central difference of the energy between $\lambda=1\pm0.0001$, with the states normalised and $\theta$ minimised again in each cell, gives $-(3\Omega)^{-1}dE/d\lambda=31.9$ GPa, in agreement with the total. The compensation and projector terms each exceed the total in magnitude. With the zero of potential set by premise 4, the part $-\epsilon_nq_{ij}$ of the projector term contributes $-40.0$ GPa; without it the sum would be $71.8$ GPa instead of the model's pressure of $31.9$ GPa.